# Voltage drops on a square power mesh from band-edge Green functions

## Problem

A model on-chip power mesh consists of equal metal lines running along $x$ and $y$, joined at every crossing. I treat the mesh as infinite and the joints as free of resistance. The assumed parameters are a sheet resistance of 0.025 Ω per square, a line width of 2.5 µm and a pitch of 40 µm. Nodes are labelled by integers $(l,m)$, counted in pitches from node A at $(0,0)$.

A current of 10 mA enters at A and leaves at another node. The mesh shares its lattice equation with a square-lattice band of one orbital per site, for which I assume a hopping energy $t$ of 0.25 eV.

1. Find the band-edge Green function elements, measured from the element at the origin, for a set of nodes near A, and the resistance between A and each of these nodes.
2. The current leaves at B $=(3,1)$. Find the voltage between A and B and the currents in the four segments that meet at A.
3. The current leaves instead at C $=$ (60, 25). Find the resistance and the voltage between A and C from the large-distance law.

## Solution

### Conventions and the edge limit

I write the Hamiltonian with matrix element $-t$ between nearest neighbours, $t>0$, and zero site energy. With $G(E)=(E-H)^{-1}$ the lattice equation is

$$E\,G(l,m)+t\sum_{\rm nn}G=\delta_{l0}\delta_{m0},$$

where the sum runs over the four neighbours of $(l,m)$. Bloch states have energy $-2t(\cos k_x+\cos k_y)$, with $k$ in units of the inverse pitch, so the lower band edge is $E=-4t$. I approach it from below, $E=-4t-\eta$ with $\eta\to0^+$, and define

$$D(\mathbf k)=2-\cos k_x-\cos k_y .$$

Then

$$G(\mathbf r)=-\int\frac{d^2k}{(2\pi)^2}\,\frac{\cos\mathbf k\cdot\mathbf r}{\eta+2tD},$$

with both components of $\mathbf k$ running from $-\pi$ to $\pi$. Near $k=0$, $D\approx k^2/2$, so $G(0,0)$ diverges logarithmically at the edge. The difference from the origin has a finite limit, because its numerator vanishes as $k^2$:

$$g(\mathbf r)\equiv\lim_{\eta\to0^+}[G(\mathbf r)-G(\mathbf 0)]=\frac1{2t}\int\frac{d^2k}{(2\pi)^2}\,\frac{1-\cos\mathbf k\cdot\mathbf r}{D(\mathbf k)} .$$

Subtracting $G(\mathbf 0)$ in the lattice equation leaves an extra term $-\eta G(\mathbf 0)$. This is the integral of $\eta/(\eta+2tD)$, which is at most 1 and tends to zero at every $\mathbf k\ne0$, so the term vanishes in the limit. Hence

$$-4t\,g(l,m)+t\sum_{\rm nn}g=\delta_{l0}\delta_{m0},\qquad g(0,0)=0 .$$

At the origin the four neighbours are equal by symmetry, which gives

$$g(1,0)=\frac1{4t}.$$

### From the band to the mesh

Each segment has length equal to the pitch, so its resistance $R$ is the sheet resistance times pitch over width, or 0.400 Ω.

Let a current $I$ enter at the origin and leave at node $\mathbf s$. Kirchhoff's current law reads

$$\sum_{\mathbf e}\,[V(\mathbf r)-V(\mathbf r+\mathbf e)]=IR\,(\delta_{\mathbf r,\mathbf 0}-\delta_{\mathbf r,\mathbf s}),$$

where $\mathbf e$ runs over the unit steps to the four neighbours.

Since $4g-\sum_{\rm nn}g=-\delta/t$, a solution is

$$V(\mathbf r)=-IRt\,[g(\mathbf r)-g(\mathbf r-\mathbf s)] .$$

This solution is bounded. In its integral the difference of the two cosines is at most $|\mathbf k\cdot\mathbf s|$, while $D\ge2k^2/\pi^2$; the integrand is therefore bounded by a constant over $k$, which is integrable in two dimensions. I require bounded voltages. Any two bounded solutions then differ by a bounded harmonic function on the lattice, which is a constant by Liouville's theorem.

With $g(-\mathbf s)=g(\mathbf s)$, the voltage $V(\mathbf 0)-V(\mathbf s)$ divided by $I$ is

$$R_{\rm eff}(\mathbf s)=2tR\,g(\mathbf s).$$

The product $t\,g$ is a pure number, so $R_{\rm eff}$ carries the unit of $R$ and does not depend on $t$. For adjacent nodes it gives $R_{\rm eff}(1,0)=R/2$.

### The diagonal elements

On the diagonal I substitute $u=(k_x+k_y)/2$ and $v=(k_x-k_y)/2$, so that $D=2-2\cos u\cos v$. The square $-\pi<u,v<\pi$ covers the Brillouin zone twice, so the average over the zone equals the average over this square:

$$g(n,n)=\frac1{4t}\int_{-\pi}^{\pi}\frac{du}{2\pi}\,(1-\cos2nu)\int_{-\pi}^{\pi}\frac{dv}{2\pi}\,\frac1{1-\cos u\cos v}.$$

For the inner integral I use the geometric series

$$\frac{\sinh\alpha}{\cosh\alpha-\cos p}=1+2\sum_{j=1}^{\infty}e^{-j\alpha}\cos jp,\qquad\alpha>0 .$$

Setting $\cosh\alpha=1/|\cos u|$ and keeping the constant term gives $1/|\sin u|$; a negative $\cos u$ merely shifts $v$ by $\pi$. Therefore

$$g(n,n)=\frac1{2\pi t}\int_0^\pi\frac{\sin^2nu}{\sin u}\,du .$$

The identity $2\sin u\,\sin(2k-1)u=\cos(2k-2)u-\cos2ku$, summed from $k=1$ to $n$, telescopes to $1-\cos2nu=2\sin^2nu$. Hence

$$\frac{\sin^2nu}{\sin u}=\sum_{k=1}^n\sin(2k-1)u .$$

Each term integrates to $2/(2k-1)$, and

$$g(n,n)=\frac1{\pi t}\sum_{k=1}^n\frac1{2k-1}.$$

In particular $R_{\rm eff}(1,1)=2R/\pi$.

### The recurrence fills the lattice

By symmetry I need $l\ge m\ge0$. At a diagonal site with $n\ge1$ the four neighbours form two equal pairs, so

$$g(n+1,n)=2g(n,n)-g(n,n-1).$$

Starting from $g(1,0)$, this fixes all elements with $l-m=1$. At any other site away from the origin,

$$g(l+1,m)=4g(l,m)-g(l-1,m)-g(l,m+1)-g(l,m-1),$$

and on the axis $m=0$ the last two elements are equal. Suppose the elements with $l-m\le d$ are known, $d\ge1$. Applied at $(d,0)$, the equation gives $g(d+1,0)$. Applied at $(d+1,1)$, $(d+2,2)$ and so on, it gives the remaining elements with $l-m=d+1$ one by one. By induction, the diagonal and $g(1,0)$ fix every element.

For example,

$$t\,g(2,0)=4t\,g(1,0)-2t\,g(1,1)=1-\tfrac2\pi,\qquad t\,g(2,1)=\tfrac2\pi-\tfrac14,$$

$$g(3,1)=4g(2,1)-g(1,1)-g(2,2)-g(2,0).$$

Continuing in the same way I obtain the answer to part 1:

| Node | $t\,g$ | $g$ (eV⁻¹) | $R_{\rm eff}$ (Ω) |
|---|---|---|---|
| (1,0) | 0.250 | 1.00 | 0.200 |
| (1,1) | 0.318 | 1.27 | 0.255 |
| (2,0) | 0.363 | 1.45 | 0.291 |
| (2,1) | 0.387 | 1.55 | 0.309 |
| (2,2) | 0.424 | 1.70 | 0.340 |
| (3,0) | 0.430 | 1.72 | 0.344 |
| (3,1) | 0.440 | 1.76 | 0.352 |
| (3,2) | 0.462 | 1.85 | 0.370 |
| (4,1) | 0.482 | 1.93 | 0.386 |

### Part 2: current from A to B

The resistance between A and B is 0.352 Ω. Multiplied by 10 mA, it gives a voltage of 3.52 mV.

For a segment leaving A along the unit step $\mathbf e$, the current is $[V(\mathbf 0)-V(\mathbf e)]/R$. Inserting the solution for $V$ and $g(\mathbf e)=1/(4t)$ gives

$$i_{\mathbf e}=I\,t\left[g(\mathbf s)+\frac1{4t}-g(\mathbf s-\mathbf e)\right].$$

With $\mathbf s=(3,1)$ the last element is $g(2,1)$, $g(3,0)$, $g(3,2)$ or $g(4,1)$:

| Segment from A towards | Current (mA) |
|---|---|
| (1,0) | 3.04 |
| (0,1) | 2.60 |
| (0,−1) | 2.28 |
| (−1,0) | 2.08 |

The lattice equation at $\mathbf s$ makes these four currents add up to $I$. The segment towards (1,0) carries the largest of them, and the voltage along it is 1.22 mV.

### Part 3: the distant node C

For large $r=\sqrt{l^2+m^2}$ I split $1/D=2/k^2+b(\mathbf k)$. The remainder $b$ is bounded on the Brillouin zone, because $D=k^2/2+O(k^4)$ near the origin and $D>0$ elsewhere. By the Riemann–Lebesgue lemma its oscillating part integrates to zero as $r\to\infty$, leaving a constant. The same holds for $2/k^2$ on the part of the zone outside the disc $k<\pi$. Inside the disc, the angular integral produces the Bessel function $J_0$:

$$\int_{k<\pi}\frac{d^2k}{(2\pi)^2}\,\frac{2(1-\cos\mathbf k\cdot\mathbf r)}{k^2}=\frac1\pi\int_0^{\pi r}\frac{1-J_0(x)}x\,dx .$$

Since $\int_1^\infty J_0(x)\,dx/x$ converges, the right-hand side is $(\ln r)/\pi$ plus a constant plus a term that vanishes as $r\to\infty$. Thus

$$g(\mathbf r)=\frac{\ln r+c_0}{2\pi t}+o(1),$$

with the same constant $c_0$ in every direction. The diagonal fixes it. From the harmonic numbers,

$$\sum_{k=1}^n\frac1{2k-1}=\frac12(\ln n+\gamma)+\ln2+o(1),$$

where $\gamma$ is Euler's constant. On the diagonal $r=n\sqrt2$, so $\ln n=\ln r-\tfrac12\ln2$. Comparing the two forms gives $c_0=\gamma+\tfrac32\ln2$, and

$$g(\mathbf r)\to\frac{\ln r+\gamma+\frac32\ln2}{2\pi t},\qquad R_{\rm eff}(\mathbf r)\to\frac R\pi\left(\ln r+\gamma+\tfrac32\ln2\right).$$

For C, $r$ is 65.0 pitches, a distance of 2.60 mm. The law gives a resistance of 0.737 Ω and, at 10 mA, a voltage of 7.37 mV.

As a check on this value I return to the integral for $g$ and carry out one of its two integrations with the geometric series. With $\cosh\alpha=2-\cos q$, that is $\sinh(\alpha/2)=\sin(q/2)$ for $0<q<\pi$,

$$R_{\rm eff}(l,m)=\frac R\pi\int_0^\pi\frac{1-e^{-l\alpha}\cos mq}{\sinh\alpha}\,dq,\qquad l\ge0 .$$

Numerical integration for C gives 0.737 Ω, in agreement with the large-distance law.

C is 20.6 times as far from A as B is, yet its resistance to A is 2.09 times that of B. In the logarithmic regime, each doubling of the distance adds $(R/\pi)\ln2$, here 0.0883 Ω.